# Normal-mode splitting beyond the rotating-wave approximation

A membrane vibrating at angular frequency $\Omega$ inside an optical cavity couples to the light at a rate $g$ that is set by the drive power. Let the laser be tuned one mechanical frequency below the cavity resonance, to the red sideband. The rotating-wave approximation (RWA) then gives two hybrid modes whose frequencies differ by

$$S_0=2\sqrt{g^2-\frac{(\kappa-\gamma)^2}{16}}\qquad\text{for}\qquad g>\frac{|\kappa-\gamma|}{4},\tag{1}$$

and coincide below this threshold. Here $\kappa$ and $\gamma$ are the energy decay rates of the cavity and of the membrane.

We derive Eq. (1), locate the step at which the RWA enters, and solve the problem without that step. The first correction is a downward shift of both modes by $g^2/(2\Omega)$. The splitting changes one order later, by the fraction $g^2/(2\Omega^2)$, and the threshold stays where it is. We then evaluate these corrections for a model of a silicon nitride membrane in a narrow-linewidth cavity.

## Model and conventions

All frequencies and rates are angular, and numerical values are quoted after division by $2\pi$. A mode varies in time as $e^{-i\omega t}$, so $\operatorname{Re}\omega$ is its oscillation frequency and $-2\operatorname{Im}\omega$ is its energy decay rate, which we call its linewidth. The splitting is the difference between the real parts of two eigenfrequencies.

Four premises hold throughout.

1. **One mechanical mode.** It has displacement $x$, effective mass $m$, undamped frequency $\Omega_0$ and viscous damping rate $\gamma$, with $0<\gamma<2\Omega_0$. The symbol $\Omega$ denotes its ring-down frequency, $\Omega=\sqrt{\Omega_0^2-\gamma^2/4}$.
2. **One optical mode.** Its resonance is linear in the displacement, $\omega_c(x)=\omega_c(0)+Gx$ with $G>0$, so each photon exerts a force $-\hbar G$. Its energy decays at a constant rate $\kappa>0$, of which $\kappa_{\rm ex}$ is due to the input port.
3. **Small deviations.** A laser of frequency $\omega_L$ and power $P$ sets a steady state with mean photon number $\bar n$ and static displacement $\bar x$. Products of deviations from this state are dropped.
4. **Red-sideband drive.** The detuning is measured from the displaced resonance and is held at $\Delta=\omega_L-\omega_c(\bar x)=-\Omega$.

Let $\alpha$ be the cavity amplitude in the frame rotating with the laser, scaled so that $|\alpha|^2$ is the photon number. The equations of motion are

$$\dot\alpha=\left[i\big(\omega_L-\omega_c(x)\big)-\frac{\kappa}{2}\right]\alpha+e^{i\phi}\sqrt{\frac{\kappa_{\rm ex}P}{\hbar\omega_L}},\qquad m\left(\ddot x+\gamma\dot x+\Omega_0^2x\right)=-\hbar G|\alpha|^2 .$$

We choose the laser phase $\phi$ so that the steady amplitude is real and positive. Setting the time derivatives to zero gives

$$\bar n=\frac{\kappa_{\rm ex}P}{\hbar\omega_L\,(\Omega^2+\kappa^2/4)},\qquad \bar x=-\frac{\hbar G\bar n}{m\Omega_0^2}.\tag{2}$$

Now write $\alpha=\sqrt{\bar n}+a$ and $x=\bar x+x_{\rm zpf}Q$, and define the zero-point length and the coupling rate by

$$x_{\rm zpf}=\sqrt{\frac{\hbar}{2m\Omega}},\qquad g=Gx_{\rm zpf}\sqrt{\bar n}.\tag{3}$$

The static displacement moves the cavity resonance by $G\bar x=-2g^2\Omega/\Omega_0^2$. Premise 4 requires the laser to follow this movement as the power changes, so it is separate from the correction derived below.

To first order in the deviations, the membrane obeys $\ddot Q+\gamma\dot Q+\Omega_0^2Q=-2\Omega g\,(a+a^*)$. Introduce the complex amplitude

$$b=\frac{Q}{2}+\frac{i}{2\Omega}\left(\dot Q+\frac{\gamma}{2}Q\right),$$

for which $b+b^*=Q$. This change of variables involves no approximation, and it puts the two oscillators in the same form:

$$\dot a=-\left(i\Omega+\frac{\kappa}{2}\right)a-ig\,(b+b^*),\qquad \dot b=-\left(i\Omega+\frac{\gamma}{2}\right)b-ig\,(a+a^*).\tag{4}$$

In the laser's frame the light therefore oscillates at the same frequency as the membrane. Because Eqs. (4) are linear, additive noise forces leave their eigenfrequencies unchanged, and we omit them.

## Where the rotating-wave approximation enters

Factor out the fast oscillation by writing $a=a_r e^{-i\Omega t}$ and $b=b_r e^{-i\Omega t}$. The first of Eqs. (4) becomes

$$\dot a_r=-\frac{\kappa}{2}a_r-ig\,b_r-ig\,b_r^*\,e^{2i\Omega t}.$$

The term in $b_r$ drives the cavity on resonance. The term in $b_r^*$ carries a factor that oscillates at $2\Omega$ and is called counter-rotating. **The RWA deletes this term and its counterpart in the equation for $b_r$.**

With $a^*$ and $b^*$ removed from Eqs. (4), a solution proportional to $e^{-i\omega t}$ requires

$$\left(\omega-\Omega+\frac{i\kappa}{2}\right)\left(\omega-\Omega+\frac{i\gamma}{2}\right)=g^2 .$$

Three abbreviations separate the mean damping from the damping imbalance:

$$\Gamma=\frac{\kappa+\gamma}{2},\qquad \delta=\frac{\kappa-\gamma}{4},\qquad w=\omega+\frac{i\Gamma}{2}.\tag{5}$$

They give $\omega+i\kappa/2=w+i\delta$ and $\omega+i\gamma/2=w-i\delta$. The eigenvalue condition and its roots are then

$$(w-\Omega)^2+\delta^2=g^2,\qquad w_\pm^{\rm RWA}=\Omega\pm s,\qquad s=\sqrt{g^2-\delta^2}.\tag{6}$$

For $g>|\delta|$ the quantity $s$ is real. The two modes share the linewidth $\Gamma$ and lie $S_0=2s$ apart, which is Eq. (1). For $g<|\delta|$ it is imaginary, $s=i\sigma$ with $\sigma=\sqrt{\delta^2-g^2}$. Both modes then oscillate at $\Omega$, and their linewidths are $\Gamma\mp2\sigma$.

## Keeping the counter-rotating terms

### The full eigenvalue condition

Without the RWA, Eqs. (4) and their complex conjugates form a closed system of four equations:

$$i\frac{d}{dt}\begin{pmatrix}a\\ b\\ a^*\\ b^*\end{pmatrix}=\begin{pmatrix}\Omega-\frac{i\kappa}{2}&g&0&g\\ g&\Omega-\frac{i\gamma}{2}&g&0\\ 0&-g&-\Omega-\frac{i\kappa}{2}&-g\\ -g&0&-g&-\Omega-\frac{i\gamma}{2}\end{pmatrix}\begin{pmatrix}a\\ b\\ a^*\\ b^*\end{pmatrix}.$$

In this form the RWA consists of setting the two off-diagonal $2\times2$ blocks to zero. We keep them and look for a solution $(A,B,\tilde A,\tilde B)\,e^{-i\omega t}$ with four independent amplitudes. The first and third rows give

$$(w+i\delta-\Omega)\,A=g\,(B+\tilde B),\qquad (w+i\delta+\Omega)\,\tilde A=-g\,(B+\tilde B).\tag{7}$$

Solve these for $A$ and $\tilde A$ and add the results. Then treat the second and fourth rows in the same way:

$$A+\tilde A=\frac{2\Omega g\,(B+\tilde B)}{(w+i\delta)^2-\Omega^2},\qquad B+\tilde B=\frac{2\Omega g\,(A+\tilde A)}{(w-i\delta)^2-\Omega^2}.$$

The two relations are compatible when the product of the denominators equals $4g^2\Omega^2$. Each denominator is a difference of squares. Pairing the two factors that contain $w-\Omega$, and the two that contain $w+\Omega$, gives

$$\left[(w-\Omega)^2+\delta^2\right]\left[(w+\Omega)^2+\delta^2\right]=4g^2\Omega^2.\tag{8}$$

Comparison with Eq. (6) isolates the assumption: **the RWA replaces the second bracket of Eq. (8) by $4\Omega^2$.** In terms of the offset $u=w-\Omega$, that bracket is

$$(w+\Omega)^2+\delta^2=4\Omega^2\left[1+\frac{u}{\Omega}+\frac{u^2+\delta^2}{4\Omega^2}\right].$$

In the RWA $u=\pm s$, and $|s|$ does not exceed the larger of $g$ and $|\delta|$. The small parameter of the approximation is therefore

$$\varepsilon=\frac{\max(g,|\delta|)}{\Omega}.$$

The term $u/\Omega$ fixes the sign of the first correction. For the upper mode it enlarges the bracket, which acts in Eq. (8) as a weaker coupling, so this mode rises less far above $\Omega$. For the lower mode it acts as a stronger coupling, so this mode falls further below $\Omega$. Both modes move down.

### Solution in closed form

Equation (8) is even in $w$. Multiplying it out and completing the square in $w^2$ gives

$$\left(w^2-\Omega^2+\delta^2\right)^2=4\Omega^2\left(g^2-\delta^2\right).$$

The right-hand side is $(2\Omega s)^2$, with the same $s$ as in Eq. (6). Taking the square root and using $s^2=g^2-\delta^2$ once more,

$$w_\pm^2=\Omega^2-\delta^2\pm2\Omega s=(\Omega\pm s)^2-g^2,\qquad \omega_\pm=\sqrt{(\Omega\pm s)^2-g^2}-\frac{i\Gamma}{2}.\tag{9}$$

We take the roots $w_\pm$ with positive real part. The remaining two eigenfrequencies are $-\omega_\pm^*$. They belong to the complex conjugate solutions, which are added to these to form a physical motion.

From here on we add two premises:

$$|\delta|<\Omega,\qquad g<g_{\max}=\frac{\Omega^2+\delta^2}{2\Omega}.\tag{10}$$

The first makes $\Omega^2-\delta^2$ positive. For real $s$, the second is equivalent to $2\Omega s<\Omega^2-\delta^2$, as squaring both sides shows, so it keeps $w_-^2$ positive.

### The threshold does not move

Equation (9) has three cases.

- **Below threshold, $g<|\delta|$.** With $s=i\sigma$, the values $w_\pm^2$ are complex conjugates, and so are the roots, $w_\pm=p\pm iq$ with $p,q>0$. Both modes oscillate at the one frequency $p$, with linewidths $\Gamma\mp2q$.
- **At threshold, $g=|\delta|$.** Here $s=0$, and the roots merge at $w=\sqrt{\Omega^2-\delta^2}$.
- **Above threshold, $g>|\delta|$.** Both $w_\pm^2$ are real, positive and distinct. The modes have different frequencies and the common linewidth $\Gamma$.

Within the range (10), the frequencies therefore separate if and only if $g>|\kappa-\gamma|/4$. This is the threshold of Eq. (1), now obtained without an expansion in $\varepsilon$.

The steady state is stable in all three cases. At and above threshold both modes have $\operatorname{Im}\omega=-\Gamma/2$. Below threshold, Eq. (9) gives $p^2-q^2=\Omega^2-\delta^2$ and $pq=\Omega\sigma$. If $q$ exceeded $|\delta|$, the first relation would give $p>\Omega$, and the second would then require $\sigma>|\delta|$, contrary to the definition of $\sigma$. Hence $q\le|\delta|<\Gamma/2$, and both linewidths are positive.

## The first correction

### Centre frequency and splitting

For small $\varepsilon$, expand the square root in Eq. (9) in powers of $g^2/(\Omega\pm s)^2$:

$$w_\pm=\Omega\pm s-\frac{g^2}{2(\Omega\pm s)}-\frac{g^4}{8(\Omega\pm s)^3}+O(\varepsilon^6\Omega).$$

Next expand the denominators in $s/\Omega$. Terms even in $s$ move both modes together, and terms odd in $s$ change their separation. Define the centre frequency $\bar w=(w_++w_-)/2$, its drop $D=\Omega-\bar w$ below the RWA value, and, above threshold, the splitting $S=w_+-w_-$. Then

$$D=\frac{g^2}{2\Omega}+\frac{g^2\,(g^2+4s^2)}{8\Omega^3}+O(\varepsilon^6\Omega),\tag{11}$$

$$S=S_0\left[1+\frac{g^2}{2\Omega^2}+\frac{g^2\,(3g^2+4s^2)}{8\Omega^4}+O(\varepsilon^6)\right].\tag{12}$$

Keeping the lowest correction, the eigenfrequencies are

$$\omega_\pm=\Omega-\frac{g^2}{2\Omega}-\frac{i(\kappa+\gamma)}{4}\pm\sqrt{g^2-\frac{(\kappa-\gamma)^2}{16}}+O(\varepsilon^3\Omega).\tag{13}$$

The new term $-g^2/(2\Omega)$ contains neither decay rate. By Eqs. (2) and (3) it is proportional to the drive power. It cancels in the difference $w_+-w_-$, whose leading change is $S-S_0=sg^2/\Omega^2$. The ratio of this change to the drop $D$ is $2s/\Omega$ at leading order.

### Why both modes move by the same amount

A second derivation shows the origin of the shift. Without damping, Eqs. (4) are the Heisenberg equations of the Hamiltonian

$$H=\hbar\Omega\,(a^\dagger a+b^\dagger b)+\hbar g\,(a^\dagger b+ab^\dagger)+\hbar g\,(a^\dagger b^\dagger+ab),$$

where $a$ and $b$ now stand for the annihilation operators of photons and phonons. The first coupling term exchanges a photon for a phonon and is the one the RWA keeps. The second creates or destroys a photon and a phonon together, which changes the uncoupled energy by $2\hbar\Omega$.

Take an uncoupled state with $n_a$ photons and $n_b$ phonons. The pair term conserves $n_a-n_b$, so it does not mix states of equal uncoupled energy. Its matrix elements are $\hbar g\sqrt{(n_a+1)(n_b+1)}$ to the state above and $\hbar g\sqrt{n_an_b}$ to the state below. Second-order perturbation theory gives the energy change

$$E^{(2)}=\frac{(\hbar g)^2}{2\hbar\Omega}\left[n_an_b-(n_a+1)(n_b+1)\right]=-\frac{\hbar g^2}{2\Omega}\,(n_a+n_b+1).$$

Each photon and each phonon loses the same energy, $\hbar g^2/(2\Omega)$, in agreement with Eq. (13). The two oscillators thus stay in resonance with each other. The shift calls for no retuning of the laser beyond what premise 4 already requires.

### A second optical sideband

The counter-rotating terms also change the light that each mode contains. Adding a solution and its conjugate partner gives $a(t)=Ae^{-i\omega t}+\tilde A^*e^{i\omega^*t}$. Above threshold $w$ is real, so the cavity holds an upper sideband at $\omega_L+w$ and a lower one at $\omega_L-w$. The RWA has no lower sideband.

Divide the two Eqs. (7) and take the modulus, then use Eq. (8) to eliminate $(w-\Omega)^2+\delta^2$. The amplitude ratio of the lower to the upper sideband is

$$r_\pm=\left|\frac{\tilde A}{A}\right|=\frac{2g\Omega}{(w_\pm+\Omega)^2+\delta^2}=\frac{g}{2\Omega}\left[1+O(\varepsilon)\right].\tag{14}$$

## Size of the correction for a membrane in a narrow-linewidth cavity

We represent the silicon nitride membrane and its cavity by a model with the assumed parameters below. All numbers that follow belong to this model.

| Parameter | Assumed value |
|---|---|
| Mechanical frequency $\Omega/2\pi$ | 1 MHz |
| Mechanical linewidth $\gamma/2\pi$ | 1 Hz |
| Effective mass $m$ | 10⁻¹¹ kg |
| Cavity linewidth $\kappa/2\pi$ | 100 kHz |
| Input coupling fraction $\kappa_{\rm ex}/\kappa$ | 0.5 |
| Frequency pull $G/2\pi$ | 5 MHz/nm |
| Laser wavelength | 1064 nm |

Equation (3) gives $x_{\rm zpf}$ = 9.16 × 10⁻¹⁶ m and a coupling for one photon of $Gx_{\rm zpf}/2\pi$ = 4.58 Hz. The threshold lies at $g/2\pi$ = 25.0 kHz. Reaching it takes 2.98 × 10⁷ photons in the cavity, or by Eq. (2) an input power of 0.701 mW.

Above threshold each hybrid mode has the linewidth $\Gamma/2\pi$ = 50.0 kHz. The range (10) extends to $g_{\max}/2\pi$ = 500 kHz and includes every operating point used here.

The next table compares the first correction, $g^2/(2\Omega)$, with the drop $D$ obtained from the closed form (9). Its first row is the threshold.

| $g/2\pi$ (kHz) | $P$ (mW) | First correction, divided by $2\pi$ (kHz) | $D/2\pi$ (kHz) | $D/\Gamma$ (%) |
|---|---|---|---|---|
| 25.0 | 0.701 | 0.3125 | 0.3125 | 0.625 |
| 50 | 2.80 | 1.250 | 1.253 | 2.51 |
| 100 | 11.2 | 5.000 | 5.061 | 10.1 |
| 200 | 44.8 | 20.00 | 21.08 | 42.2 |

For the three points above threshold, the splittings from Eqs. (1) and (9) compare as follows. The last column is the leading correction of Eq. (12).

| $g/2\pi$ (kHz) | $S_0/2\pi$ (kHz) | $S/2\pi$ (kHz) | $S/S_0-1$ (%) | $g^2/(2\Omega^2)$ (%) |
|---|---|---|---|---|
| 50 | 86.60 | 86.71 | 0.125 | 0.125 |
| 100 | 193.65 | 194.63 | 0.509 | 0.500 |
| 200 | 396.86 | 405.41 | 2.15 | 2 |

At each of these points the centre moves by more than the splitting changes. Take $g/2\pi$ = 100 kHz, where $\varepsilon$ = 0.10. The pair of modes drops by 5.06 kHz, while the splitting grows by 0.985 kHz. The second term of Eq. (11) contributes 59.4 Hz to that drop, and all later terms together contribute 1.2 Hz.

At the same point, Eq. (14) gives sideband amplitude ratios of 0.0457 for the upper mode and 0.0555 for the lower mode. The leading estimate $g/(2\Omega)$ is 0.0500.

## Consequences for calibration and design

### Extracting the coupling from a splitting

Suppose the two eigenfrequencies are known and Eq. (1) is inverted to find the coupling. The result is an apparent value $g_{\rm app}=\sqrt{\delta^2+S^2/4}$. Inserting Eq. (12) gives $g_{\rm app}^2=g^2(1+s^2/\Omega^2)$ at leading order, so the RWA overestimates $g$ by the fraction $s^2/(2\Omega^2)$. In the model at $g/2\pi$ = 100 kHz this estimate is 0.469 %, and the closed form gives 0.477 %.

The same two eigenfrequencies remove the bias. Equation (9) gives $w_+^2-w_-^2=4\Omega s$, and the left-hand side equals $2S\bar w$. Therefore

$$S\,\bar w=S_0\,\Omega,\qquad g=\sqrt{\delta^2+\left(\frac{S\,\bar w}{2\Omega}\right)^2}.\tag{15}$$

Multiplying the splitting by $\bar w/\Omega$ before inverting Eq. (1) thus recovers $g$ at any point above threshold in the range (10).

### A limit on the coupling for a given tolerance

Require that the RWA place the centre of the pair to within a fraction $\eta$ of the hybrid linewidth, $D\le\eta\Gamma$. With the leading term of Eq. (11), this condition becomes

$$g\le g_\eta=\sqrt{\eta\,\Omega\,(\kappa+\gamma)}.\tag{16}$$

For a tolerance of $\eta$ = 0.05, the model gives $g_\eta/2\pi$ = 70.7 kHz. This is 2.83 times the threshold coupling and corresponds to an input power of 5.61 mW. Between the threshold and this coupling, the modes are split and the RWA meets the tolerance to the order kept in Eq. (16).

In the limit $\gamma/\kappa\to0$, the ratio of the two ends of this window is

$$\frac{g_\eta}{|\delta|}=4\sqrt{\frac{\eta\,\Omega}{\kappa}}.$$

At fixed $\Omega$ and $\eta$, halving the cavity linewidth halves the threshold coupling and divides $g_\eta$ by $\sqrt2$. A narrower cavity therefore widens the window as a multiple of the threshold, while it lowers the coupling at which the shift $g^2/(2\Omega)$ has to be included.